Lifetime versus substrate current: the assumption of a fixed ionising length

STATEMENT

In a silicon n-channel MOSFET under hot-carrier stress, let τ be the time to a fixed interface-trap density at the point of highest field, I_d the drain current, I_sub the substrate current and W the channel width. The lucky-electron model with a constant ionisation prefactor gives

τ I_d/W = C (I_sub/I_d)^(−m), m = φ_it/φ_i.

Here φ_it is the energy an electron needs to create an interface trap, φ_i the energy it needs for impact ionisation, and C does not depend on the drain voltage. For φ_it = 3.7 eV and φ_i = 1.3 eV the exponent is m = 2.85.

The assumption examined here is that the prefactor is constant, which means that electrons ionise over a length that does not change with the field. If the field decays exponentially from its peak E_m, this length grows with E_m. The local exponent, defined as −d ln(τ I_d/W)/d ln(I_sub/I_d), then becomes

m_loc = m (1 − qλE_m/φ_i + …),

where q is the positive elementary charge and λ the mean free path of the hot electrons. The first correction to the exponent is therefore −φ_it qλE_m/φ_i².

For a size, take a model transistor with an assumed mean free path λ = 7 nm, an assumed decay length of the field l = 1000 nm and an assumed saturation voltage V_dsat = 1.0 V. At a drain voltage of 26 V the first correction lowers the exponent by 13.5 per cent, from 2.85 to 2.46. The full integral of the model gives 2.54.

PREMISES AND CONVENTIONS

Energies φ are positive, fields are magnitudes, and s is the distance from the field peak at the drain end back towards the source. The field is

E(s) = E_m exp(−s/l), s ≥ 0.

The voltage across this region is V_d − V_dsat. Integrating the field from s = 0 to infinity gives l E_m, so

E_m = (V_d − V_dsat)/l.

The quantities l, λ, V_dsat, φ_it and φ_i are held fixed when V_d changes.

An electron gains the energy φ in a field E over the distance φ/(qE). The probability of covering that distance without a collision is exp[−φ/(qλE)]. This factor, evaluated with the local field, governs both ionisation and damage.

An electron that enters the field region without kinetic energy can gain at most q(V_d − V_dsat) there, so trap creation requires q(V_d − V_dsat) > φ_it. The use of the local field further requires that the field change little over the path φ/(qE). At the peak this means φ/(qE_m) ≪ l, or q(V_d − V_dsat) ≫ φ. The drain voltage is therefore taken high enough that q(V_d − V_dsat) is much larger than both φ_it and φ_i. Up to the position s an electron gains at most q l E(s). Where this is less than φ, the factor is smaller than exp(−l/λ), and it is kept in the integrals over s.

The ionisation probability per unit length is A exp[−φ_i/(qλE(s))], with A constant. The electron current is taken as I_d at every s, each hole produced flows to the substrate, and ionisation by the secondary carriers is left out.

The trap density at position s after a stress time t is

ΔN(s) = N_0 {K (I_d/W) t exp[−φ_it/(qλE(s))]}^n,

with constants N_0, K and n > 0. The lifetime τ is the time at which ΔN(0) reaches a fixed value ΔN_f.

Three abbreviations shorten the algebra:

Y = τ I_d/W, R = I_sub/I_d, u = φ_i/(qλE_m) = φ_i l/[qλ(V_d − V_dsat)].

A larger u means a lower peak field.

PROOF OF THE POWER LAW, AND WHERE THE ASSUMPTION ENTERS

At s = 0 the damage exponent is φ_it/(qλE_m) = m u. Setting ΔN(0) = ΔN_f and solving for the time gives

Y = D exp(m u), D = (ΔN_f/N_0)^(1/n)/K.

This step uses no property of the substrate current.

The second relation is R = C_1 exp(−u). If C_1 is constant, then exp(u) = C_1/R, and the peak field drops out:

Y = D (C_1/R)^m = C R^(−m), C = D C_1^m.

The assumption enters in this elimination and nowhere else. With C_1 constant, a change of ln R equals minus the change of u, so a straight line of slope −m appears in a plot of ln Y against ln R. If C_1 varies with u, its variation is counted as if it were a change of the peak field, and the slope changes.

PROOF OF THE CORRECTION

Step 1: the ionisation integral. Summing the ionisation probability along the channel gives

R = A ∫₀^∞ exp[−u exp(s/l)] ds.

The substitution t = u exp(s/l), with ds = l dt/t, turns this into

R = A l J(u), J(u) = ∫_u^∞ exp(−t)/t dt.

The function J is the exponential integral.

Step 2: the ionising length. Write t = u + v and define

g(u) = u exp(u) J(u) = ∫₀^∞ exp(−v)/(1 + v/u) dv.

Then

R = A L_i exp(−u), L_i = l g(u)/u.

This has the form used in the elimination, with C_1 replaced by A L_i. The length L_i is the length over which ionisation at the peak rate would give the same substrate current. Since g(u)/u = ∫₀^∞ exp(−v)/(u + v) dv falls as u rises, L_i grows with the peak field. The constant-prefactor assumption suppresses this growth.

Step 3: the local exponent. From dJ/du = −exp(−u)/u it follows that

−d ln R/du = exp(−u)/[u J(u)] = 1/g(u).

The damage relation gives d ln Y/du = m. Dividing the two,

m_loc = −d ln Y/d ln R = m g(u).

The integrand of g is smaller than exp(−v) for every v > 0, so g(u) < 1. The local exponent is thus below φ_it/φ_i at every finite u. The integrand also rises with u, so m_loc increases as the drain voltage is lowered, and it tends to m as u goes to infinity.

Step 4: the first term and its remainder. The identity

1/(1 + x) = 1 − x + x²/(1 + x)

with x = v/u, together with ∫₀^∞ v exp(−v) dv = 1 and ∫₀^∞ v² exp(−v) dv = 2, gives

g(u) = 1 − 1/u + r, 0 < r < 2/u².

The first correction to the exponent is therefore −m/u. Inserting m and u yields −φ_it qλE_m/φ_i², as stated. Because r is positive, the first correction taken alone overstates the reduction.

The correction is proportional to E_m, and hence to V_d − V_dsat. It depends on λ and l through the ratio λ/l: at a given voltage, a longer mean free path or a shorter decay length makes it larger.

SIZE IN THE MODEL TRANSISTOR

At the lowest drain voltage used, 16 V, an electron can gain 15.0 eV in the field region, which is more than four times φ_it.

At V_d = 26 V the peak field is 2.50 × 10⁵ V/cm. The energy scale qλE_m is 0.175 eV, and u = 7.43. The first correction to m is −0.383, while the full change is −0.308. The same calculation at four drain voltages gives the following table.

V_d (V) | u | first reduction 1/u (%) | m(1 − 1/u) | m g(u) | L_i (nm)
16 | 12.4 | 8.08 | 2.62 | 2.65 | 75.1
21 | 9.29 | 10.8 | 2.54 | 2.59 | 98.0
26 | 7.43 | 13.5 | 2.46 | 2.54 | 120
31 | 6.19 | 16.2 | 2.39 | 2.49 | 141

A straight line through two points measures an average of the local exponent. Between voltages V_1 < V_2, with u_1 > u_2, its value is

m_fit = m (u_1 − u_2)/ln(R_2/R_1).

By Cauchy's mean value theorem it equals m_loc at some voltage between the two. For the pair 21 V and 31 V the model gives m_fit = 2.55. If this slope were identified with φ_it/φ_i and φ_i were kept at 1.3 eV, the inferred trap-creation energy would be 3.31 eV instead of the 3.7 eV put into the model. The difference comes from the changing ionising length.

EFFECT ON AN EXTRAPOLATED LIFETIME

Let the subscript s denote a stress voltage and o a lower operating voltage. The model gives

Y_o = Y_s exp[m(u_o − u_s)].

The power law with the fixed exponent m, anchored at the stress point, predicts Y_s (R_s/R_o)^m. Inserting R = A l exp(−u) g(u)/u, the ratio of prediction to model is

P = {u_o g(u_s)/[u_s g(u_o)]}^m.

This ratio exceeds 1, since u/g(u) rises with u. The fixed exponent φ_it/φ_i thus overestimates Y at the lower voltage. From 26 V down to 16 V the overestimate is a factor of 3.80.

Using the local exponent at the stress point instead gives Y_s (R_s/R_o)^(m g(u_s)). This errs in the other direction: m_loc increases on the way down, so the tangent drawn at the stress point stays below the curve. For the same two voltages the prediction is 0.716 times the model value. Both factors apply to Y and equally to τ, since prediction and model are divided by the same I_d/W at the lower voltage.

A PLOT THAT REMOVES THE FIRST CORRECTION

The leading variation of L_i is l/u, and 1/u is proportional to V_d − V_dsat. Dividing the current ratio by this voltage therefore removes it. Define

X = (I_sub/I_d)/(V_d − V_dsat).

Since X is proportional to u R, its logarithmic derivative is

−d ln X/du = 1/g(u) − 1/u.

The local exponent of Y against X is consequently

m_X = m/[1/g(u) − 1/u].

Carrying the expansion of Step 4 one term further gives g = 1 − 1/u + 2/u² + O(1/u³), and hence 1/g = 1 + 1/u − 1/u² + O(1/u³). The terms in 1/u cancel:

m_X = m [1 + 1/u² + O(1/u³)].

The corrected power law is therefore

τ I_d/W ∝ [(I_sub/I_d)/(V_d − V_dsat)]^(−m),

with a relative error of the exponent that begins at second order in 1/u. At 26 V the model gives m_X = 2.88, to be compared with m = 2.85 and with m_loc = 2.54. The price is that V_dsat must be known, whereas the uncorrected law needs the two currents alone.

IF FAILURE IS SET BY THE TOTAL NUMBER OF TRAPS

The reduction found above belongs to a failure criterion placed at the field peak. Suppose instead that failure occurs when the trap density integrated over s reaches a fixed value. The local damage law then gives

∫₀^∞ ΔN(s) ds = N_0 (K I_d t/W)^n l J(n m u).

Solving for the lifetime makes Y proportional to J(n m u)^(−1/n), so that

d ln Y/du = m/g(n m u),

m_tot = m g(u)/g(n m u) = m [1 − 1/u + 1/(n m u) + …].

The damaged length now also grows with the field, which counteracts the effect of the growing ionising length on the exponent. If n m = 1 the two effects cancel at every u. If n m > 1, the property that g rises with its argument shows that m_tot lies between m_loc and m.

With an assumed time exponent n = 0.5, the product n m is 1.42. At 26 V the total-trap criterion gives m_tot = 2.76, against 2.54 for the peak criterion. The first correction thus depends on what the lifetime measures as well as on the substrate current.

WHAT THE ASSUMPTION LEAVES UNCHANGED: THE VOLTAGE PLOTS

For the peak criterion, Y = D exp(m u) was obtained without the substrate current. Written with the voltage, it reads

ln(τ I_d/W) = ln D + b/(V_d − V_dsat), b = φ_it l/(qλ).

The logarithm of Y is linear in 1/(V_d − V_dsat) whether or not C_1 is constant. If I_d/W is also held fixed, ln τ is linear in the same variable. In the model transistor b = 529 V.

The Takeda plot uses 1/V_d as its variable. With z = 1/V_d,

1/(V_d − V_dsat) = z/(1 − V_dsat z),

and the derivative of this expression with respect to z is [V_d/(V_d − V_dsat)]². To first order about a voltage V_0, ln Y is therefore linear in 1/V_d with slope

B = b [V_0/(V_0 − V_dsat)]².

For V_0 = 26 V this gives B = 572 V. The slope equals b if V_dsat = 0, and then the line in 1/V_d is straight over the voltage range of the premises. For V_dsat > 0 the slope B rises as V_0 is lowered, so a tangent in 1/V_d drawn at a stress voltage underestimates Y at a lower one.

The two kinds of plot thus respond differently to the same change of premise. When the ionising length is allowed to vary, the line of ln Y against 1/(V_d − V_dsat) keeps its slope b, while the line of ln Y against ln(I_sub/I_d) acquires the local slope −m g(u), whose first correction is −m/u in the exponent.